# Allen's high-temperature electron cooling rate from the electron-phonon collision integral: a numerical check

```python
"""
Result under test: electrons at Te in a metal with constant density of states,
coupled to phonons at TL, obey dTe/dt = -gamma (Te - TL), and at high temperature
    gamma = 3 hbar lambda <omega^2> / (pi kB Te).
Symbols: a2F = Eliashberg function (dimensionless), W = hbar*omega in eV,
lambda = 2 int a2F/W dW, lambda<W^n> = 2 int W^(n-1) a2F dW,
g = density of states per spin and volume, G = power per volume and kelvin.
Units inside the program: eV, ps, nm, K, except where a comment says otherwise.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

hbar = C.hbar / C.e * 1e12      # eV ps
kB = C.k / C.e                  # eV/K

# ---------- rough inputs, in the regime of an aluminium film ----------
atoms = 60.0                    # atoms per nm^3
valence = 3
lam = 0.4
W_max = 0.035                   # eV, end of the phonon spectrum
T_start, T_lat, T_mark = 6000.0, 300.0, 3000.0   # K
film = 20.0                     # nm

n_el = valence * atoms
k_F = (3 * np.pi**2 * n_el) ** (1 / 3)                        # 1/nm
E_F = (C.hbar * k_F * 1e9) ** 2 / (2 * C.m_e) / C.e           # eV
v_F = C.hbar * k_F * 1e9 / C.m_e * 1e-3                       # nm/ps
g = 3 * n_el / (4 * E_F)                                      # 1/(eV nm^3)

nodes, weights = np.polynomial.legendre.leggauss(40)
W = 0.5 * W_max * (nodes + 1)
dW = 0.5 * W_max * weights
debye = lam * (W / W_max) ** 2
two_peak = (0.3 * np.exp(-((W - 0.012) / 0.003) ** 2)
            + 0.5 * np.exp(-((W - 0.027) / 0.003) ** 2))


def bose(energy, T):
    return 1 / np.expm1(energy / (kB * T))


def lam_moment(a2F, n):
    """lambda <W^n>"""
    return 2 * np.sum(dW * W ** (n - 1) * a2F)


def gamma_high(a2F, Te):
    """the derived high-temperature coefficient, 1/ps"""
    return 3 * lam_moment(a2F, 2) / (np.pi * hbar * kB * Te)


def collision(e, Te, TL, a2F):
    """df/dt of a Fermi function from all four in and out processes, 1/ps"""
    f = expit(-e / (kB * Te))[:, None]
    up = expit(-(e[:, None] + W) / (kB * Te))
    down = expit(-(e[:, None] - W) / (kB * Te))
    n = bose(W, TL)
    gain = (1 - f) * (up * (n + 1) + down * n)
    loss = f * ((1 - down) * (n + 1) + (1 - up) * n)
    return 2 * np.pi / hbar * ((gain - loss) @ (dW * a2F))


def electron_energy(T):
    """thermal energy per volume from the Fermi integral, eV/nm^3"""
    s = kB * T
    return 4 * g * s**2 * quad(lambda x: x * expit(-x), 0, 60)[0]


def heat_capacity(T):
    h = 0.01 * T
    return (electron_energy(T + h) - electron_energy(T - h)) / (2 * h)


def gamma_full(Te, TL, a2F):
    """cooling coefficient from the energy moment of the collision integral"""
    top = 45 * kB * Te + 2 * W_max
    e = np.linspace(-top, top, 8001)
    rate = collision(e, Te, TL, a2F)
    step = e[1] - e[0]
    assert abs(np.sum(rate)) < 1e-7 * np.sum(abs(rate))   # particle number
    power = 2 * g * np.sum(e * rate) * step
    return power / (heat_capacity(Te) * (TL - Te))


def lower_bound(Te, TL, a2F):
    ratio = lam_moment(a2F, 4) / lam_moment(a2F, 2)
    return 1 - ratio / (12 * kB**2 * Te * TL)


# ---------- test: coefficient and its bounds, two phonon spectra ----------
for spectrum in (debye, two_peak):
    for Te, TL in ((6000, 300), (900, 1200), (400, 100), (30000, 20000)):
        R = gamma_full(Te, TL, spectrum) / gamma_high(spectrum, Te)
        assert lower_bound(Te, TL, spectrum) - 1e-6 <= R <= 1 + 1e-6
    assert abs(R - 1) < 1e-4      # the last pair is deep in the classical limit


# ---------- test: momentum sum for free electrons (hbar = m = kF = kB = 1) ----
def momentum_sum(Te, TL, sound, q_max):
    """electron power with |M|^2 = q and omega = sound*q, delta done on the angle"""
    x, w = np.polynomial.legendre.leggauss(400)
    total = 0.0
    for xq, wq in zip(nodes, weights):
        q = 0.5 * q_max * (xq + 1)
        om = sound * q
        low, high = 0.5 * (sound - q / 2) ** 2, 0.5 + 40 * Te
        e = low + 0.5 * (high - low) * (x + 1)
        f, f2 = expit((0.5 - e) / Te), expit((0.5 - e - om) / Te)
        n = 1 / np.expm1(om / TL)
        net = f * (1 - f2) * n - f2 * (1 - f) * (n + 1)
        inner = 0.5 * (high - low) * np.sum(w * net)
        total += 0.5 * q_max * wq * q * om * q * inner
    return 4 * np.pi * total / (8 * np.pi**4)


q_max, sound, Te_u, TL_u = 2 ** (1 / 3), 0.002, 0.03, 0.02
g_u = 1 / (2 * np.pi**2)


def angle_term(theta):
    q = 2 * np.sin(theta / 2)
    return 0.5 * np.sin(theta) * (sound * q) * q


lam_w2_u = 2 * g_u * quad(angle_term, 0, 2 * np.arcsin(q_max / 2))[0]
surface_power = 2 * np.pi * g_u * lam_w2_u * (TL_u - Te_u)
k_ratio = momentum_sum(Te_u, TL_u, sound, q_max) / surface_power
assert abs(k_ratio - 1) < 3e-3    # residual: finite omega/T and band bottom

# ---------- test: small-step equation against the full collision integral ----
drift = np.pi * lam_moment(debye, 2) / hbar        # eV/ps
e = np.linspace(-5, 5, 2001)
s = kB * T_start
f = expit(-e / s)
slope = -f * (1 - f) / s
curve = -(1 - 2 * f) * slope / s
small_step = drift * ((1 - 2 * f) * slope + kB * T_lat * curve)
full_step = collision(e, T_start, T_lat, debye)
step_error = np.max(abs(small_step - full_step)) / np.max(abs(full_step))
assert step_error < 0.02          # omitted terms are of order (W/kB TL)^2 TL/Te


# ---------- test: closed cooling law against the full Bose factors ----------
A = gamma_high(debye, 1.0)        # K/ps


def law_time(T0, T1, TL):
    return (T0 - T1 + TL * np.log((T0 - TL) / (T1 - TL))) / A


def bose_time(T0, T1, TL):
    def inverse_speed(T):
        power = 4 * np.pi * g / hbar * np.sum(
            dW * debye * W**2 * (bose(W, T) - bose(W, TL)))
        return heat_capacity(T) / power
    return quad(inverse_speed, T1, T0, epsrel=1e-8)[0]


assert abs(bose_time(6000, 4000, 3000) / law_time(6000, 4000, 3000) - 1) < 1e-3
t_law = law_time(T_start, T_mark, T_lat)
t_bose = bose_time(T_start, T_mark, T_lat)
assert abs(t_bose / t_law - 1) < 0.02      # quantum correction at 300 K

# ---------- neglected: heating of the lattice ----------
G = 2 * np.pi * g * kB * lam_moment(debye, 2) / hbar     # eV/(nm^3 ps K)
G_SI = G * C.e * 1e12 * 1e27                             # W/(m^3 K)
C_lat = 3 * atoms * kB                                   # eV/(nm^3 K)
c_el = heat_capacity(1000.0) / 1000.0                    # Ce/Te


def two_temperatures(t, y):
    flow = G * (y[0] - y[1])
    return [-flow / (c_el * y[0]), flow / C_lat]


def reach_mark(t, y):
    return y[0] - T_mark


run = solve_ivp(two_temperatures, (0, 30), [T_start, T_lat], method="LSODA",
                events=reach_mark, rtol=1e-9, atol=1e-7)
t_two = run.t_events[0][0]
lat_at_mark = run.y_events[0][0][1]
T_final = brentq(lambda T: 0.5 * c_el * (T_start**2 - T**2)
                 - C_lat * (T - T_lat), T_lat, T_start)
assert abs(run.y[0, -1] - T_final) < 0.1 and abs(run.y[1, -1] - T_final) < 0.1

# ---------- neglected: no electron-electron collisions at all ----------
cells, de = 1400, 0.01
ec = (np.arange(cells) - cells / 2 + 0.5) * de


def no_ee(t, f):
    mid = 0.5 * (f[1:] + f[:-1])
    flux = np.zeros(cells + 1)
    flux[1:-1] = mid * (1 - mid) + kB * T_lat * np.diff(f) / de
    return drift * np.diff(flux) / de


times = np.linspace(0, 1.6, 161)
sol = solve_ivp(no_ee, (0, 1.6), expit(-ec / (kB * T_start)), method="LSODA",
                t_eval=times, lband=1, uband=1, rtol=1e-6, atol=1e-9)
energy = (ec[:, None] * (sol.y - (ec < 0)[:, None])).sum(axis=0)
fraction = energy / energy[0]
target = (T_mark / T_start) ** 2
assert fraction[-1] < target
t_no_ee = np.interp(-target, -fraction, times)
assert abs(t_no_ee / t_law - 1) < 0.2

# ---------- neglected: square-root density of states ----------
eb = np.linspace(0, E_F + 40 * kB * T_start, 400001)
db = eb[1] - eb[0]
root = np.sqrt(eb)


def chemical_potential(T):
    return brentq(lambda m: np.sum(root * expit((m - eb) / (kB * T))) * db
                  - 2 / 3 * E_F**1.5, 0.8 * E_F, 1.1 * E_F, xtol=1e-11)


def band_energy(T):
    m = chemical_potential(T)
    return 2 * g / np.sqrt(E_F) * np.sum(
        eb * root * expit((m - eb) / (kB * T))) * db


h = 0.01 * T_start
C_band = (band_energy(T_start + h) - band_energy(T_start - h)) / (2 * h)
fb = expit((chemical_potential(T_start) - eb) / (kB * T_start))
coupling_factor = np.sum(eb / E_F * fb * (1 - fb)) * db / (kB * T_start)
C_factor = C_band / heat_capacity(T_start)
dos_shift = coupling_factor / C_factor - 1

# ---------- neglected: phonon modes heat unequally ----------
phonon_dos = 9 * atoms * W**2 / W_max**3
mode_rate = 4 * np.pi * g * debye * W / (hbar * phonon_dos)   # 1/ps
seen = np.sum(dW * W * debye * mode_rate) / np.sum(dW * W * debye)
mean = np.sum(dW * phonon_dos * mode_rate) / np.sum(dW * phonon_dos)

# ---------- neglected: spreading of heat through the film ----------
f_up = expit(-W / (kB * T_start))
scatter = 2 * np.pi / hbar * np.sum(
    dW * debye * (2 * bose(W, T_lat) + 1 + f_up - (1 - f_up)))
assert abs(scatter / (2 * np.pi * lam * kB * T_lat / hbar) - 1) < 0.1
diffusivity = v_F**2 / (3 * scatter)                          # nm^2/ps
t_spread = film**2 / (np.pi**2 * diffusivity)

# ---------- printed numbers ----------
print(f"atom density: {atoms:.0f} per nm^3")
print(f"free electrons per atom: {valence}")
print(f"lambda: {lam_moment(debye, 0):.3f}")
print(f"top phonon energy: {W_max*1e3:.1f} meV")
print(f"top phonon energy / kB: {W_max/kB:.0f} K")
print(f"hbar^2 <omega^2>: {lam_moment(debye, 2)/lam*1e6:.1f} meV^2")
print(f"hbar^2 lambda<omega^2>: {lam_moment(debye, 2)*1e6:.1f} meV^2")
print(f"Fermi energy: {E_F:.2f} eV")
print(f"g per spin: {g:.2f} per eV nm^3")
print(f"start Te: {T_start:.0f} K, start TL: {T_lat:.0f} K")
print(f"A = gamma*Te: {A:.0f} K/ps")
for Te in (6000.0, 3000.0, 1000.0):
    gh = gamma_high(debye, Te)
    R = gamma_full(Te, T_lat, debye) / gh
    print(f"Te {Te:.0f} K: gamma {gh:.3f} /ps, 1/gamma {1/gh:.3f} ps")
    print(f"  full/high-T {R:.4f}, lower bound "
          f"{lower_bound(Te, T_lat, debye):.4f}")
print(f"Ce at start: {heat_capacity(T_start)*C.e*1e27:.3e} J/(m^3 K)")
print(f"G: {G_SI:.3e} W/(m^3 K)")
print(f"momentum sum / surface formula: {k_ratio:.5f}")
print(f"small-step equation, max error: {step_error*100:.2f} %")
print(f"time to {T_mark:.0f} K, closed law: {t_law:.3f} ps")
print(f"same, full Bose factors: {t_bose:.3f} ps")
print(f"same, classical lattice heats: {t_two:.3f} ps")
print(f"TL at that moment: {lat_at_mark:.0f} K")
print(f"final common temperature, classical lattice: {T_final:.0f} K")
print(f"time to same energy, no e-e collisions: {t_no_ee:.3f} ps")
print(f"sqrt DOS, change of Ce: {(C_factor-1)*100:.2f} %")
print(f"sqrt DOS, change of G: {(coupling_factor-1)*100:.2f} %")
print(f"sqrt DOS, change of gamma: {dos_shift*100:.2f} %")
print(f"heating time of top phonon mode, classical limit: {1/mode_rate[-1]:.2f} ps")
print(f"early TL rise seen by electrons / mean rise, classical limit: {seen/mean:.3f}")
print(f"electron-phonon scattering time, TL 300 K: {1e3/scatter:.2f} fs")
print(f"mean free path, phonon scattering only, TL 300 K: {v_F/scatter:.1f} nm")
print(f"film thickness: {film:.0f} nm")
print(f"ballistic crossing time: {film/v_F*1e3:.1f} fs")
print(f"diffusive spreading time, phonon scattering only: {t_spread*1e3:.1f} fs")
print("checks complete")
```

Printed output:

```
atom density: 60 per nm^3
free electrons per atom: 3
lambda: 0.400
top phonon energy: 35.0 meV
top phonon energy / kB: 406 K
hbar^2 <omega^2>: 612.5 meV^2
hbar^2 lambda<omega^2>: 245.0 meV^2
Fermi energy: 11.62 eV
g per spin: 11.61 per eV nm^3
start Te: 6000 K, start TL: 300 K
A = gamma*Te: 4125 K/ps
Te 6000 K: gamma 0.687 /ps, 1/gamma 1.455 ps
  full/high-T 0.9950, lower bound 0.9949
Te 3000 K: gamma 1.375 /ps, 1/gamma 0.727 ps
  full/high-T 0.9901, lower bound 0.9898
Te 1000 K: gamma 4.125 /ps, 1/gamma 0.242 ps
  full/high-T 0.9704, lower bound 0.9695
Ce at start: 5.455e+05 J/(m^3 K)
G: 3.750e+17 W/(m^3 K)
momentum sum / surface formula: 0.99940
small-step equation, max error: 0.53 %
time to 3000 K, closed law: 0.782 ps
same, full Bose factors: 0.787 ps
same, classical lattice heats: 0.849 ps
TL at that moment: 794 K
final common temperature, classical lattice: 942 K
time to same energy, no e-e collisions: 0.826 ps
sqrt DOS, change of Ce: -0.60 %
sqrt DOS, change of G: -0.16 %
sqrt DOS, change of gamma: 0.44 %
heating time of top phonon mode, classical limit: 4.97 ps
early TL rise seen by electrons / mean rise, classical limit: 1.067
electron-phonon scattering time, TL 300 K: 9.53 fs
mean free path, phonon scattering only, TL 300 K: 19.3 nm
film thickness: 20 nm
ballistic crossing time: 9.9 fs
diffusive spreading time, phonon scattering only: 3.1 fs
checks complete
```
